# Faber-Ziman X-ray weights of amorphous hafnia from atomic numbers

**Question**

I am trying to understand X-ray scattering from an amorphous HfO$_2$ gate dielectric. An exercise asks for the Faber-Ziman weights of the Hf-Hf, Hf-O and O-O pairs, with the atomic numbers 72 and 8 used as form factors.

I took the number fractions $c_{\rm Hf}=1/3$ and $c_{\rm O}=2/3$, calculated the mean form factor $(72+2\times 8)/3=29.33$, and used $c_a c_b Z_a Z_b/29.33^2$ for each kind of pair. This gives 0.67, 0.15 and 0.03. They add up to 0.85, and I expected 1.

What have I lost? And once the weights are right, what do they weigh: the number of pairs, the measured intensity, or something else? I also don't see why an atomic number may stand in for a form factor that depends on angle.

**Answer**

Your mean form factor is right, and so are your two like-pair weights. The missing 0.15 is the Hf-O pair counted in the other order. To see why it belongs there, and what the weights multiply, start from the scattered amplitude.

**From the amplitude to pairs**

Let the sample contain $N$ atoms at positions $\mathbf r_j$. Assume elastic scattering, with each photon scattered once. Let $\mathbf Q$ be the difference between the scattered and incident wavevectors, $Q$ its length, and $f_j(Q)$ the form factor of atom $j$ in electrons. Take the form factors as real and spherically symmetric. In units of the scattering from one free electron, the amplitude is

$$A(\mathbf Q)=\sum_j f_j(Q)\,e^{i\mathbf Q\cdot\mathbf r_j}.$$

The intensity is the amplitude times its complex conjugate:

$$|A|^2=\sum_i\sum_j f_i f_j\,e^{i\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)}.$$

An amorphous solid has no preferred direction, so we average over the directions of the separation vectors. For a separation of length $r$, let $u$ be the cosine of its angle to $\mathbf Q$. All values of $u$ between $-1$ and $1$ are equally likely, and

$$\frac12\int_{-1}^{1}e^{iQru}\,du=\frac{e^{iQr}-e^{-iQr}}{2iQr}=\frac{\sin Qr}{Qr}.$$

The terms with $i=j$ have phase factor 1. They contribute $\sum_j f_j^2=N\langle f^2\rangle$, where $\langle f^2\rangle=\sum_a c_a f_a^2$ and $a$ runs over the species. Separating them from the rest gives

$$\frac{I(Q)}{N}=\langle f^2\rangle+\frac1N\sum_{i\ne j}f_if_j\frac{\sin Qr_{ij}}{Qr_{ij}}.$$

The first term knows the composition but not the arrangement. All structural information is in the second.

**Sorting the pairs by species**

For species $a$ and $b$, define the partial structure factor $S_{ab}$ by

$$S_{ab}(Q)-1=\frac{1}{Nc_ac_b}\sum_{i\in a}\;\sum_{j\in b,\;j\ne i}\frac{\sin Qr_{ij}}{Qr_{ij}}.$$

The prefactor removes the composition. There are $Nc_a$ atoms of species $a$, and the number of $b$ neighbours in a given region around each one scales with $c_b$. Multiplying the definition by $c_ac_b$ gives the pair sum divided by $N$, so

$$\frac{I}{N}-\langle f^2\rangle=\sum_a\sum_b c_ac_bf_af_b\,[S_{ab}-1].$$

One point needs care in a large sample. Let $\rho$ be the number density of all atoms, and let $g_{ab}(r)$ be the pair distribution function, which tends to 1 at large distance. The pair sum then becomes an integral over $4\pi r^2\rho\,g_{ab}(r)$. The constant part, $g_{ab}=1$, describes a uniform medium. In a large sample it scatters only very close to the forward direction; in a film a few nanometres thick, its scattering along the film normal can reach several nm$^{-1}$. This part is removed, which leaves

$$S_{ab}(Q)-1=\rho\int_0^\infty4\pi r^2[g_{ab}(r)-1]\frac{\sin Qr}{Qr}\,dr.$$

The removed part is the same function for every pair of species, so the coefficients $c_ac_bf_af_b$ are unaffected.

Now divide by the square of the mean form factor, $\langle f\rangle=\sum_ac_af_a$. This is the Faber-Ziman normalization:

$$S(Q)-1=\frac{I/N-\langle f^2\rangle}{\langle f\rangle^2}=\sum_a\sum_b\frac{c_ac_bf_af_b}{\langle f\rangle^2}[S_{ab}-1].$$

**The missing factor of two**

The double sum contains both $(a,b)=(\mathrm{Hf},\mathrm{O})$ and $(\mathrm{O},\mathrm{Hf})$. The two terms are equal, because $r_{ij}=r_{ji}$ makes $S_{\rm HfO}=S_{\rm OHf}$. If we list each kind of pair once, the unlike pair must carry both terms:

$$w_{\rm HfHf}=\frac{c_{\rm Hf}^2f_{\rm Hf}^2}{\langle f\rangle^2},\qquad
w_{\rm HfO}=\frac{2c_{\rm Hf}c_{\rm O}f_{\rm Hf}f_{\rm O}}{\langle f\rangle^2},\qquad
w_{\rm OO}=\frac{c_{\rm O}^2f_{\rm O}^2}{\langle f\rangle^2}.$$

Some authors may list the weight without the 2 and put the 2 in the sum instead. Either convention works if it is kept throughout.

The sum rule is easiest to see through each species' share of the mean form factor, $p_a=c_af_a/\langle f\rangle$. By the definition of $\langle f\rangle$, $p_{\rm Hf}+p_{\rm O}=1$. The weights are $p_{\rm Hf}^2$, $2p_{\rm Hf}p_{\rm O}$ and $p_{\rm O}^2$, so

$$w_{\rm HfHf}+w_{\rm HfO}+w_{\rm OO}=(p_{\rm Hf}+p_{\rm O})^2=1.$$

Your sum lacked one of the two cross terms of this square.

**The numbers for hafnia**

With $f_a=Z_a$,

$$\langle Z\rangle=\frac{72+2\times8}{3}=\frac{88}{3}=29.33.$$

The shares are

$$p_{\rm Hf}=\frac{72/3}{88/3}=\frac{72}{88}=\frac9{11},\qquad p_{\rm O}=\frac{16/3}{88/3}=\frac{16}{88}=\frac2{11}.$$

Squaring and taking the cross term gives

$$w_{\rm HfHf}=\left(\frac9{11}\right)^2=\frac{81}{121}=0.669,$$

$$w_{\rm HfO}=2\times\frac9{11}\times\frac2{11}=\frac{36}{121}=0.298,$$

$$w_{\rm OO}=\left(\frac2{11}\right)^2=\frac4{121}=0.033.$$

To two decimals these are **0.67, 0.30 and 0.03**, and the numerators add up to 121. Neither the density nor the atomic arrangement has entered: within this approximation the weights follow from composition and atomic numbers alone.

**What the weights weigh**

They multiply $S_{ab}-1$, the departure of each partial structure factor from its uncorrelated value. They are not fractions of the number of pairs. In a large sample those fractions are $c_{\rm Hf}^2=1/9$, $2c_{\rm Hf}c_{\rm O}=4/9$ and $c_{\rm O}^2=4/9$. Oxygen-oxygen pairs are four times as numerous as hafnium-hafnium pairs, yet their weight is about twenty times smaller.

Nor are they fractions of the intensity. The intensity also contains the self term, which in this approximation is

$$\langle Z^2\rangle=\frac{72^2+2\times8^2}{3}=\frac{5312}{3}\approx1771$$

per atom, whereas the weights are normalized by $\langle Z\rangle^2\approx860$. Moreover, $S_{ab}-1$ can have either sign, so contributions from different pairs can cancel. At a particular $Q$, a pair with a large weight contributes nothing if its $S_{ab}$ happens to equal 1.

In real space the weights have a more direct reading, provided they do not depend on $Q$. The Fourier transform then carries them over unchanged, and since they sum to 1, the total distribution function is

$$g(r)=w_{\rm HfHf}g_{\rm HfHf}+w_{\rm HfO}g_{\rm HfO}+w_{\rm OO}g_{\rm OO}.$$

Suppose a peak in $g_{ab}$ represents $n_{ab}$ neighbours of species $b$ around an atom of species $a$. Counting neighbours means integrating $4\pi r^2\rho c_bg_{ab}$ over the peak, which gives $n_{ab}$. The same peak in $4\pi r^2\rho\,g(r)$ therefore has area $w_{ab}n_{ab}/c_b$. For the two most visible pairs,

$$\frac{w_{\rm HfHf}}{c_{\rm Hf}}=3\times\frac{81}{121}=2.01,\qquad
\frac{w_{\rm HfO}}{c_{\rm O}}=\frac32\times\frac{36}{121}=0.45.$$

Each Hf neighbour of a hafnium atom thus adds 4.5 times as much area as each O neighbour. The measured peak areas also depend on how many neighbours there are, so 0.67 is not a peak-area fraction either.

**How the contrast between the atoms sets the weights**

Let $x=f_{\rm O}/f_{\rm Hf}$. At the HfO$_2$ composition, $c_{\rm O}/c_{\rm Hf}=2$. Dividing numerator and denominator of each weight by $c_{\rm Hf}^2f_{\rm Hf}^2$ gives

$$w_{\rm HfHf}=\frac1{(1+2x)^2},\qquad w_{\rm HfO}=\frac{4x}{(1+2x)^2},\qquad w_{\rm OO}=\frac{4x^2}{(1+2x)^2}.$$

Atomic numbers give $x=8/72=1/9$, which returns the values above. Two limits help:

- If $x=1$, both species scatter equally and the weights become the pair fractions $1/9$, $4/9$ and $4/9$.
- If $x\to0$, then $w_{\rm HfHf}\to1$, while to leading order $w_{\rm HfO}\approx4x$ and $w_{\rm OO}\approx4x^2$. Oxygen stays visible mainly through its pairs with hafnium, because the O-O term contains the small ratio twice.

Zirconia, ZrO$_2$, has the same composition but a lighter metal, with $Z=40$. Its shares are $40/56=5/7$ and $16/56=2/7$, so its weights are $25/49=0.51$ for Zr-Zr, $20/49=0.41$ for Zr-O and $4/49=0.08$ for O-O. At fixed composition, and still with $f=Z$, the lighter metal gives oxygen a larger say.

**When may an atomic number replace a form factor?**

For a spherical atom with electron density $n(r)$, the same angular average as before gives

$$f(Q)=\int_0^\infty4\pi r^2n(r)\frac{\sin Qr}{Qr}\,dr.$$

At $Q=0$ the last factor is 1 and the integral counts the electrons, so a neutral atom has $f(0)=Z$. At larger $Q$, waves scattered from different parts of the electron cloud get out of step and $f$ falls.

A fall common to both elements would do no harm. If $f_a(Q)=Z_a\phi(Q)$ with the same $\phi$ for each, then $\phi^2$ cancels between the numerator and $\langle f\rangle^2$, and the weights keep their atomic-number values wherever $\phi\ne0$. The error comes from the change in the ratio $x$.

To size that error, I calculated the densities of isolated, neutral Hf and O atoms. The method was self-consistent density-functional theory with exchange in the local-density approximation, a scalar-relativistic (ZORA) kinetic energy and a Gaussian radial basis. The open shells were averaged to a sphere. Correlation, spin polarization, spin-orbit coupling and bonding are left out, so these are model values, not measured form factors. The integral above then gives:

| $Q$ (nm$^{-1}$) | $f_{\rm Hf}$ | $f_{\rm O}$ | Hf-Hf | Hf-O | O-O |
|---:|---:|---:|---:|---:|---:|
| 0 | 72.0 | 8.00 | 0.67 | 0.30 | 0.03 |
| 20 | 63.6 | 6.25 | 0.70 | 0.27 | 0.03 |
| 50 | 47.7 | 3.02 | 0.79 | 0.20 | 0.01 |
| 100 | 30.1 | 1.58 | 0.82 | 0.17 | 0.01 |
| 200 | 16.2 | 0.92 | 0.81 | 0.18 | 0.01 |

A coarser calculation, with successive Gaussian exponents in the ratio 2.4 instead of 2.0 and 1400 radial points instead of 2000, moved no weight by more than 0.0001. Using the nonrelativistic kinetic energy moved none by more than 0.005. Neither shift measures the error of the omitted physics. That physics shows mainly in oxygen at small $Q$: at 20 nm$^{-1}$, $f_{\rm O}$ rises from 6.25 to 6.27 when local correlation is added and to 6.32 in a Hartree-Fock atom. These changes move the Hf-Hf weight by about 0.003 or less.

At 50 nm$^{-1}$ hafnium keeps $47.7/72=66\%$ of its forward form factor, but oxygen keeps only $3.02/8=38\%$. The ratio $x$ has dropped from 0.111 to 0.063. Put into the formula, this gives

$$w_{\rm HfHf}=\frac1{(1+2\times0.0632)^2}=0.79.$$

The atomic-number value, 0.67, is about 15% below this model value. For Hf-O the rule gives 0.30 where the model gives 0.20, an overestimate of about one half relative to the model. The approximation is therefore good for ranking the weights, but poor for extracting the Hf-O contribution at this $Q$.

The change is not monotonic. The Hf-Hf weight is 0.82 at 100 nm$^{-1}$, 0.80 at 150 nm$^{-1}$ and 0.81 at 200 nm$^{-1}$, because the ratio $x$ is 0.052, 0.059 and 0.057 at these three values. Between 100 and 150 nm$^{-1}$ the form factor of hafnium falls by a larger fraction than that of oxygen, so $x$ rises and the Hf-Hf weight drops; between 150 and 200 nm$^{-1}$ the order is reversed.

This also limits the real-space formula for $g(r)$. A weight that varies with $Q$ cannot be taken outside the Fourier transform, so each partial peak changes shape as well as size. For quantitative work, use $w_{ab}(Q)$ in reciprocal space and treat the model and the data in the same way before transforming them.

**What changes in a real gate film?**

Real hafnia films differ from the ideal in several ways, and the sizes below are separate estimates, each with the other settings held fixed. Bonding in the oxide is partly ionic, so the neutral-atom count is not strictly right even at $Q=0$. In the extreme of full charge transfer, Hf$^{4+}$ has 68 electrons and O$^{2-}$ has 10. Then $p_{\rm Hf}=68/(68+20)=0.773$, and the weights become 0.60, 0.35 and 0.05. Films can also lack oxygen. For HfO$_{1.9}$ with $f=Z$, $p_{\rm Hf}=72/(72+1.9\times8)=0.826$, which gives 0.68, 0.29 and 0.03. One missing oxygen in twenty is a heavy deficiency for a good insulator, chosen to make the shift visible, and it still moves the Hf-Hf weight by only 0.01. From 50 nm$^{-1}$ upward in the table, the $Q$ dependence raises the Hf-Hf weight by about 0.12 or more, which exceeds the other shifts sized here. At 20 nm$^{-1}$ it raises that weight by only 0.03. The drop of 0.07 for full charge transfer holds at $Q=0$ and fades as $Q$ grows. In the same atomic model, with Hf$^{4+}$ and with O$^{2-}$ held bound by a surrounding charged shell, the drop is about 0.05 at 10 nm$^{-1}$ and 0.01 to 0.03 at 20 nm$^{-1}$, depending on the shell radius, and the shift is below 0.01 at 50 nm$^{-1}$. Charge transfer is therefore the larger effect only below roughly 20 nm$^{-1}$. If silicon or another element is added, or the beam also samples an interfacial layer, three weights no longer suffice and the sum must include the new species.

The photon energy matters too. Near an absorption edge of hafnium the form factor gains an anomalous correction, which has a real and an imaginary part. As an illustration, a real correction of $-5$ electrons changes 72 to 67. At $Q=0$ this gives $p_{\rm Hf}=67/83=0.807$ and weights of 0.65, 0.31 and 0.04. A fixed correction matters more as $f_{\rm Hf}$ falls: with the model form factors the same $-5$ electrons lower the Hf-Hf weight by 0.03 at 90 nm$^{-1}$. Close to the edge the correction can be larger; $-15$ electrons would lower that weight by 0.075 at 50 nm$^{-1}$ and by 0.12 at 90 nm$^{-1}$, comparable to the $Q$ dependence itself. The imaginary part is omitted in these estimates. To include it, replace $f_af_b$ by the real part of $f_af_b^*$, $\langle f\rangle^2$ by $|\langle f\rangle|^2$, and the self term $\langle f^2\rangle$ by $\langle|f|^2\rangle$.

For your exercise, then, keep $f=Z$ and restore the factor of 2. For measured data, first remove the scattering from the substrate, scale the intensity to electron units per atom, and subtract the inelastic (Compton) scattering, which the derivation above leaves out. Then keep the factor of 2 and replace the atomic numbers by form factors at each $Q$.
